# Piezoelectric Acoustic Scattering and Electron Mobility in Pure GaAs

Suppose that acoustic phonons scatter the electrons of pure GaAs through the deformation potential alone. For the parameters used below, this gives a mobility of $8.8\times10^{6}$ cm²/(V s) at 20 K, rising on cooling as $T^{-3/2}$. Both statements fail. The same phonons carry an electric potential, because the crystal is piezoelectric, and this potential by itself limits the mobility to $1.6\times10^{6}$ cm²/(V s), with the weaker dependence $T^{-1/2}$.

## The potential of a strain wave

The electrons occupy one spherical parabolic band of mass $m$ and have charge $-e$, with $e>0$. SI units are used. In a zincblende crystal the strain produces the polarization $P_x=e_{14}(\partial_yu_z+\partial_zu_y)$ and its cyclic permutations, where $\mathbf u$ is the displacement and $e_{14}$ the piezoelectric constant.

Take $\mathbf u=u\,\mathbf a\,e^{i\mathbf q\cdot\mathbf r}$ with unit polarization vector $\mathbf a$ and $\mathbf n=\mathbf q/q$. Without free charge, $\nabla\cdot(-\varepsilon\nabla\phi+\mathbf P)=0$, where $\varepsilon$ is the static permittivity. Each derivative gives a factor $iq_j$, so

$$-\varepsilon q^2\phi=\nabla\cdot\mathbf P=-2e_{14}u\,(q_yq_za_x+q_zq_xa_y+q_xq_ya_z)\,e^{i\mathbf q\cdot\mathbf r}.$$

The factor 2 arises because each product, such as $q_xq_ya_z$, appears in two components of $\mathbf P$. Hence

$$\phi=\frac{e_{14}}{\varepsilon}(\mathbf h\cdot\mathbf a)\,u\,e^{i\mathbf q\cdot\mathbf r},\qquad \mathbf h=2(n_yn_z,\;n_zn_x,\;n_xn_y). \tag{1}$$

The potential depends on the direction of $\mathbf q$ but not on its length. The deformation energy $\Xi\nabla\cdot\mathbf u=i\Xi\,\mathbf q\cdot\mathbf a\,u\,e^{i\mathbf q\cdot\mathbf r}$ carries one more power of $q$, so long waves favour the piezoelectric coupling. It also carries a factor $i$ relative to (1). The squared modulus of the sum therefore has no cross term, and the two scattering rates add.

## The angular average

For longitudinal waves $\mathbf a=\mathbf n$ and $(\mathbf h\cdot\mathbf n)^2=36n_x^2n_y^2n_z^2$. The two transverse vectors complete an orthonormal basis, so their squared couplings sum to $|\mathbf h|^2-(\mathbf h\cdot\mathbf n)^2$.

The sphere averages follow from three independent Gaussian variables of unit variance, whose direction is uniform and independent of their length $r$. Then $\langle x^2y^2\rangle=1=\langle r^4\rangle\langle n_x^2n_y^2\rangle$. Expanding $(x^2+y^2+z^2)^2$ with $\langle x^4\rangle=3$ gives $\langle r^4\rangle=9+6=15$. Expanding the cube with $\langle x^6\rangle=15$ gives $\langle r^6\rangle=45+54+6=105$. Thus $\langle n_x^2n_y^2\rangle=1/15$ and $\langle n_x^2n_y^2n_z^2\rangle=1/105$, and

$$\langle(\mathbf h\cdot\mathbf n)^2\rangle=\frac{36}{105}=\frac{12}{35},\qquad
\langle|\mathbf h|^2\rangle-\frac{12}{35}=\frac{12}{15}-\frac{12}{35}=\frac{16}{35}. \tag{2}$$

The second number includes both transverse branches.

The elastic moduli $c=\rho v^2$, with density $\rho$ and sound speed $v$, are also replaced by isotropic values. The wave equation of the cubic crystal is $\rho\omega^2\mathbf a=q^2\Gamma\mathbf a$, with $\Gamma_{ii}=c_{11}n_i^2+c_{44}(1-n_i^2)$ and $\Gamma_{ij}=(c_{12}+c_{44})n_in_j$ for $i\ne j$. Define $c_L$ as the average of $\mathbf n\cdot\Gamma\mathbf n$, and $c_T$ as half of the remaining trace. Since $\langle\sum_in_i^4\rangle=3/5$ and $\langle\sum_{i<j}n_i^2n_j^2\rangle=1/5$,

$$c_L=\frac{3c_{11}+2c_{12}+4c_{44}}{5},\qquad c_T=\frac{c_{11}+2c_{44}-c_L}{2}=\frac{c_{11}-c_{12}+3c_{44}}{5}. \tag{3}$$

The dimensionless coupling constant is then

$$K^2=\frac{e_{14}^2}{\varepsilon}\left(\frac{12}{35\,c_L}+\frac{16}{35\,c_T}\right). \tag{4}$$

## Phonon amplitudes and the relaxation time

In a volume $V$, absorption and emission of a phonon have squared displacement amplitudes $\hbar N/(2\rho V\omega)$ and $\hbar(N+1)/(2\rho V\omega)$. A given momentum transfer $\hbar\mathbf q$ can come from absorbing $\mathbf q$ or emitting $-\mathbf q$. If $\hbar\omega\ll k_BT$, the phonon energy may be dropped from the energy balance, and $2N+1\simeq2k_BT/\hbar\omega$. The sum of the two processes is

$$\frac{\hbar(2N+1)}{2\rho V\omega}\simeq\frac{k_BT}{V\rho\omega^2}=\frac{k_BT}{Vcq^2}.$$

Multiplying by $(ee_{14}/\varepsilon)^2(\mathbf h\cdot\mathbf a)^2$, summing over branches and averaging over directions gives

$$V|M_q|^2=\frac{e^2K^2k_BT}{\varepsilon q^2}. \tag{5}$$

For elastic scattering through an angle $\theta$, the fraction of forward momentum lost is $1-\cos\theta$, and $q^2=2k^2(1-\cos\theta)$. Spin is conserved, so the density of final states per volume is $g=mk/(2\pi^2\hbar^2)$. The golden rule gives

$$\frac1\tau=\frac{2\pi}{\hbar}\,g\,\frac12\int_{-1}^{1}d(\cos\theta)\,(1-\cos\theta)\,\frac{e^2K^2k_BT}{2\varepsilon k^2(1-\cos\theta)}. \tag{6}$$

The angular factors cancel and the integral with its prefactor $\tfrac12$ is 1. Therefore

$$\frac1\tau=\frac{mk}{\pi\hbar^3}\,\frac{e^2K^2k_BT}{2\varepsilon k^2}=\frac{e^2K^2k_BT\,m}{2\pi\varepsilon\hbar^3k}. \tag{7}$$

With $\hbar k=\sqrt{2mE}$,

$$\boxed{\tau(E)=\frac{2\sqrt2\,\pi\varepsilon\hbar^2}{e^2K^2k_BT\sqrt m}\,\sqrt E.} \tag{8}$$

The density of final states grows as $k$, while the squared coupling falls as $1/k^2$; their product gives $\tau\propto k\propto\sqrt E$ at fixed temperature. Without the weight $1-\cos\theta$, the integral in (6) would diverge logarithmically at small angles. The total collision rate is thus infinite in the unscreened classical model, but those collisions hardly turn the electron, and the momentum relaxation rate stays finite.

## What the angular average leaves out

The real coupling is a function $A(\mathbf n)$ of direction, and (8) uses its mean. To see what this costs, consider a deviation $f(\hat{\mathbf k})$ of the distribution on one energy sphere. Apart from constants, collisions define the symmetric form

$$L(f,g)=\frac12\left\langle\frac{A(\mathbf n)}{|\hat{\mathbf k}-\hat{\mathbf k}'|^2}\,(f-f')(g-g')\right\rangle, \tag{9}$$

averaged over independent, uniform $\hat{\mathbf k}$ and $\hat{\mathbf k}'$. For $f=g=\hat k_x$, the product of differences is $|\hat{\mathbf k}-\hat{\mathbf k}'|^2n_x^2$. The distance cancels, and $\mathbf n$ is uniformly distributed, so

$$L(\hat k_x,\hat k_x)=\tfrac12\langle A\,n_x^2\rangle=\tfrac16\langle A\rangle .\tag{10}$$

The last step uses cubic symmetry, which makes $\langle An_x^2\rangle=\langle An_y^2\rangle=\langle An_z^2\rangle$. For a deviation proportional to $\hat k_x$, the mean coupling is all that enters.

The true deviation $g$ in a field along $x$ obeys $L(g,f)=\langle\hat k_xf\rangle$ for every $f$, and its response is $\langle\hat k_xg\rangle=L(g,g)$. Since $L$ is non-negative, the Cauchy–Schwarz inequality gives

$$\frac{\langle\hat k_xf\rangle^2}{L(f,f)}=\frac{L(g,f)^2}{L(f,f)}\le L(g,g). \tag{11}$$

The choice $f=\hat k_x$ therefore gives a lower bound on the mobility for the given $A(\mathbf n)$. With the full cubic elasticity of the GaAs example, admitting harmonics up to $l=5$ raises the mobility by 0.18 %, and up to $l=7$ by 0.19 %. The shape of the deviation is a minor matter.

The isotropic moduli matter more. Keeping the cubic matrix $\Gamma$ means averaging $\mathbf h\cdot\Gamma^{-1}\mathbf h$, which gives $K^2=2.28\times10^{-3}$ instead of the $2.64\times10^{-3}$ of (4), a ratio of 0.864. The direction $\mathbf n=(1,1,0)/\sqrt2$ shows the sense of the change. There $\mathbf h=(0,0,1)$, and the wave that couples is a shear wave of modulus $c_{44}=60$ GPa, stiffer than the average $c_T=49$ GPa. Since $\mu\propto1/K^2$, the piezoelectric mobilities below would rise by about 16 % with the cubic value.

## From relaxation time to mobility

Let the electrons be non-degenerate, $f_0\propto e^{-E/k_BT}$, in a weak field $\mathbf F$. The force is $-e\mathbf F$, and the stationary Boltzmann equation gives $\delta f=e\tau\,\mathbf F\cdot\mathbf v\,\partial f_0/\partial E$. Now $\partial f_0/\partial E=-f_0/k_BT$, and the angular average of $v_x^2$ is $v^2/3=2E/3m$. The drift speed divided by the field is

$$\mu=\frac{2e}{3mk_BT}\,\frac{\int E\,\tau f_0\,g\,dE}{\int f_0\,g\,dE}
=\frac em\,\frac{\int\tau E^{3/2}e^{-E/k_BT}dE}{\int E^{3/2}e^{-E/k_BT}dE}\equiv\frac em\langle\tau\rangle, \tag{12}$$

where $g\propto\sqrt E$ and the mean energy $\tfrac32k_BT$ were used. For $\tau\propto\sqrt E$,

$$\langle\tau\rangle=\tau(k_BT)\,\frac{\Gamma(3)}{\Gamma(5/2)}=\frac{8}{3\sqrt\pi}\,\tau(k_BT). \tag{13}$$

Inserting (8) at $E=k_BT$, where $\sqrt{k_BT}/k_BT=(k_BT)^{-1/2}$, gives

$$\boxed{\mu_{\rm pz}=\frac{16\sqrt{2\pi}}{3}\,\frac{\varepsilon\hbar^2}{eK^2\,m^{3/2}(k_BT)^{1/2}}.} \tag{14}$$

One power of $1/m$ is the inertia in $e\tau/m$; the other $m^{-1/2}$ comes from $\tau$. Cooling reduces the number of phonons as $T$, but it also slows the electrons, which then couple more strongly. This returns a factor $T^{-1/2}$ to the scattering rate and leaves $\mu\propto T^{-1/2}$.

The exponents belong to Boltzmann statistics. In a degenerate gas $\tau$ is taken at the Fermi wavenumber $k_F$, and (7) gives

$$\mu=\frac{2\pi\varepsilon\hbar^3k_F}{eK^2m^2k_BT}. \tag{15}$$

At fixed density this varies as $m^{-2}T^{-1}$. It requires $2\hbar vk_F\ll k_BT\ll E_F$, with $E_F$ the Fermi energy, and screening weak on the scale $q\sim2k_F$. Uniformly doped GaAs does not meet these conditions well. With the parameters below, Thomas–Fermi screening reduces the rate to 0.43 of (7) at $10^{17}$ cm⁻³ and to 0.61 at $10^{18}$ cm⁻³, and $2\hbar v_Lk_F/k_B$ is 11 K and 24 K at these densities. At 20 K the ionized donors that supply the electrons limit the mobility to values a few hundred to a thousand times below (15). Equation (15) therefore shows how the exponents change; it is not the mobility of doped material.

## Numbers for GaAs

The inputs, here and in the next section, are model values, treated as exact in the arithmetic and meant to represent GaAs only to about two figures: $m=0.067\,m_e$, $\varepsilon=12.9\,\varepsilon_0$, $e_{14}=0.16$ C/m², and $c_{11},c_{12},c_{44}=119,54,60$ GPa. From (3),

$$c_L=\frac{357+108+240}{5}=141\ \text{GPa},\qquad c_T=\frac{119-54+180}{5}=49\ \text{GPa}.$$

The two terms of (4) are

$$K^2=0.545\times10^{-3}+2.091\times10^{-3}=2.64\times10^{-3}.$$

The transverse waves supply about four fifths of the coupling, mainly because they are softer.

At 20 K, (8) gives $\tau(k_BT)=40.6$ ps; at $E=4k_BT$ it is twice as long, 81.3 ps. The thermal mean is $1.5045\times40.6=61.1$ ps, and $e\langle\tau\rangle/m$ gives $\mu_{\rm pz}=1.60\times10^6$ cm²/(V s). Direct quadrature of the golden rule and of (12) reproduces this value, the exponent $-1/2$ in $T$ and the exponent $-3/2$ in $m$.

The classical, elastic treatment can be checked by restoring the Bose factors and the phonon energies in the momentum-loss rate. At $E=k_BT$ the ratio to (7) is 0.997 at 20 K and 0.968 at 2 K. The error grows about tenfold when $T$ falls tenfold. Backscattering involves phonons with $q\simeq2k$, near the upper end of the range, so at $E=k_BT$ their energy relative to $k_BT$ is about $2\sqrt2\,(mv^2/k_BT)^{1/2}$. For longitudinal waves this reaches unity near 1 K, so the assumption $\hbar\omega\ll k_BT$ fails for them there. The ratios above refer to the momentum-loss rate at one energy; the error of the mobility (14) itself requires the inelastic Boltzmann equation, which is not solved here.

## Where piezoelectric scattering dominates

**Deformation potential.** The coupling energy $\Xi q$ replaces the piezoelectric one, so $V|M|^2=\Xi^2k_BT/c_L$, independent of angle. The average of $1-\cos\theta$ is 1, and $1/\tau=\Xi^2k_BT\,mk/(\pi\hbar^3c_L)$. Now $\tau\propto E^{-1/2}$, and the thermal factor is $\Gamma(2)/\Gamma(5/2)=4/(3\sqrt\pi)$. Hence

$$\mu_{\rm dp}=\frac{2\sqrt{2\pi}\,e\hbar^4c_L}{3m^{5/2}(k_BT)^{3/2}\Xi^2},\qquad
\frac{\mu_{\rm pz}}{\mu_{\rm dp}}=\frac{8\varepsilon m\Xi^2k_BT}{e^2K^2\hbar^2c_L}. \tag{16}$$

The ratio is linear in $T$. With $\Xi=7$ eV, $\mu_{\rm dp}/\mu_{\rm pz}=8.79/1.60\simeq5.5$ at 20 K, so the two mechanisms are equal near 110 K. The crossing scales as $\Xi^{-2}$ and moves to 66 K for $\Xi=9$ eV, to 44 K for 11 eV and to 29 K for 13.5 eV, so any uncertainty in $\Xi$ enters it strongly.

**Polar optical phonons.** Let $\omega_0$ be the longitudinal optical frequency and $M_0$ the coupling without occupation factors. Static charges displace these oscillators, which lowers the energy as if the charges had an added interaction $-2V|M_0|^2/\hbar\omega_0$ at wavevector $q$. This must equal the lattice part of the screening, $(e^2/q^2)(1/\varepsilon-1/\varepsilon_\infty)$, where $\varepsilon_\infty$ is the high-frequency permittivity. So

$$V|M_0|^2=\frac{e^2\hbar\omega_0}{2q^2}\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right).$$

A slow electron can only absorb, and it ends with $k_0=\sqrt{2m\omega_0/\hbar}\simeq q$. The golden rule, with $m\omega_0=\hbar k_0^2/2$, gives

$$\frac1{\tau_{\rm po}}\simeq\frac{2\pi}\hbar\,\frac{mk_0}{2\pi^2\hbar^2}\,V|M_0|^2N_0=\frac{e^2k_0N_0}{4\pi\hbar}\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right),\quad N_0=\frac{1}{e^{\hbar\omega_0/k_BT}-1}. \tag{17}$$

This is an estimate for $k_BT\ll\hbar\omega_0$. It assumes that each absorption, followed by a rapid re-emission, erases the initial velocity. With $\hbar\omega_0=36$ meV and $\varepsilon_\infty=10.9\,\varepsilon_0$, the mobility $e\tau_{\rm po}/m$ is about $4\times10^{12}$ cm²/(V s) at 20 K, so the mechanism is absent in practice. The occupation rises steeply, and this estimate equals $\mu_{\rm pz}$ near 76 K. There $\hbar\omega_0/k_BT$ is only 5.5; solving the Boltzmann equation with absorption and emission kept in full gives a polar mobility about 17 % higher than (17) and moves the crossing to 78 K.

Adding reciprocal mobilities, an approximation when the relaxation times depend differently on energy, gives the piezoelectric share of the lattice resistance: 92 % at 10 K, 85 % at 20 K, 73 % at 40 K, 55 % at 60 K and 33 % at 80 K. Solving the three mechanisms together gives a total mobility 4 to 8 % lower between 20 and 80 K. The share measured as $-\partial\ln\mu/\partial\ln K^2$ is then 81 %, 69 %, 55 % and 37 % at 20, 40, 60 and 80 K, the last value about equal to the optical share of 36 %.

**Ionized impurities.** Take $N_I$ independent singly charged centres per volume, each with matrix element $e^2/[\varepsilon V(q^2+q_D^2)]$. The squared elements of the $VN_I$ centres add, so $V|M|^2=N_I(e^2/\varepsilon)^2/(q^2+q_D^2)^2$. Here $q_D^2=e^2n/(\varepsilon k_BT)$, and the electron density is set to $n=N_I$. With $x=1-\cos\theta$ and $b=4k^2/q_D^2$,

$$\int_0^2\frac{x\,dx}{(2k^2x+q_D^2)^2}=\frac1{4k^4}\left[\ln(1+b)-\frac b{1+b}\right],$$

$$\frac1{\tau_I}=\frac{N_Ie^4m}{8\pi\varepsilon^2\hbar^3k^3}\left[\ln(1+b)-\frac b{1+b}\right]. \tag{18}$$

For $b\gg1$, and apart from the logarithm, $\tau_I\propto E^{3/2}$. The impurity-limited mobility then falls on cooling, while (14) rises. Equation (18) is a Born approximation, which requires $ka_B\gg1$ with the donor Bohr radius $a_B=4\pi\varepsilon\hbar^2/(me^2)\approx10$ nm. At 20 K and $E=k_BT$ this product is only 0.56, and (18) then overestimates the scattering (near $1.7\times10^{13}$ cm⁻³, phase shifts give 0.72 of the Born cross-section for attractive centres at this energy, and a thermal mobility higher by 17 % for attractive and 32 % for repulsive centres), so the impurity densities and crossing temperatures below are estimates. In this approximation the two mobilities are equal at 20 K for $N_I\simeq1.7\times10^{13}$ cm⁻³. At that density, screening lowers the piezoelectric rate at $E=k_BT$ by only 1.4 %, so neglecting it was justified. For $N_I=10^{12}$ cm⁻³, the same model puts the crossing near 5 K. That figure assumes $n=N_I$ fixed on cooling. It is only indicative, because the Born approximation is poorer still for such slow electrons, and because the hydrogen-like donor binding energy $me^4/(32\pi^2\varepsilon^2\hbar^2)\approx5.5$ meV far exceeds $k_BT\approx0.4$ meV at 5 K, so donors capture electrons and both $n$ and $N_I$ change. For $10^{12}$ cm⁻³ uncompensated donors only about 4 % remain ionized at 5 K, and the ionized-impurity mobility stays more than four times above $\mu_{\rm pz}$ from 2 to 20 K, so this crossing disappears; a lasting lower edge from (18) needs charged centres that do not freeze out, as in compensated material.

Piezoelectric scattering is therefore the largest single contribution to the resistance only within a window of temperature. For these inputs and the isotropic $K^2$ of (4), the upper edge is set by optical phonons, near 76 K from the estimate (17) and near 80 K when the mechanisms are solved together. If $\Xi=9$ eV, it is set instead by the deformation potential, near 66 K. The smaller cubic $K^2$ would lower the edge in either case. For $\Xi=7$ eV the piezoelectric share of the lattice resistance drops below one half earlier, since it is already only 55 % at 60 K. Its lower edge is set by the impurities that remain charged. In the Born estimate with $n=N_I$ it has already risen to 20 K at $1.7\times10^{13}$ cm⁻³, to 49 K at $10^{14}$ cm⁻³ and to 69 K at $2\times10^{14}$ cm⁻³, so the window exists only in very pure material. The numerical output below lists the values of the basic model.

## Numbers as computed

```
input mass = 0.067 m_e; e14 = 0.16 C/m^2
input eps/eps0 static = 12.9, high-frequency = 10.9
input c11, c12, c44 = 119, 54, 60 GPa
input density = 5320 kg/m^3; Xi = 7.0 eV; LO phonon = 36 meV
averaged c_L = 141.0 GPa, c_T = 49.0 GPa
sound speeds v_L = 5148 m/s, v_T = 3035 m/s
sphere average, longitudinal = 0.342857 (12/35 = 0.342857)
sphere average, both transverse = 0.457143 (16/35 = 0.457143)
longitudinal part of K^2 = 5.4500e-04
transverse part of K^2 = 2.0910e-03
K^2 = 2.6360e-03, K = 0.0513
K^2 with full cubic elasticity = 2.2781e-03, ratio to isotropic = 0.8642
mobility gain from l=3,5 mixing = 0.181 %
mobility gain from l=3,5,7 mixing = 0.189 %
T = 20 K: kT = 1.7235 meV, k(E=kT) = 5.505e+07 1/m
tau(E=kT), 20 K = 40.63 ps
tau(E=4kT), 20 K = 81.27 ps
average factor 8/(3 sqrt(pi)) = 1.5045
mean tau, 20 K = 61.13 ps
mu piezo, 20 K, formula = 1.6048e+06 cm^2/(V s)
mu piezo, 20 K, quadrature = 1.6048e+06 cm^2/(V s)
numerical exponents: T -0.5000, m -1.5000
inelastic/elastic momentum-loss rate at E=kT, 20 K = 0.9967
inelastic/elastic momentum-loss rate at E=kT, 2 K = 0.9675
T in K; mu piezo, deformation, polar optical in cm^2/(V s); share
  10 2.270e+06 2.486e+07 4.663e+21 0.916
  20 1.605e+06 8.791e+06 3.954e+12 0.846
  40 1.135e+06 3.108e+06 1.151e+08 0.727
  60 9.265e+05 1.692e+06 3.539e+06 0.553
  80 8.024e+05 1.099e+06 6.180e+05 0.330
 100 7.177e+05 7.863e+05 2.153e+05 0.191
piezo = deformation potential at 109.6 K (Xi = 7 eV)
same crossing for Xi = 9 eV: 66.3 K
piezo = polar optical estimate at 75.8 K
impurity density equal to piezo at 20 K = 1.68e+13 cm^-3
screened/unscreened piezo rate there, E=kT = 0.9858
impurities of 1e+12 cm^-3 take over below 4.88 K
```
